# g Factor of a Bound s Electron and Its Nuclear-Size Shift, part 2

A Dirac electron (charge $-e$, mass $m$) is bound in a potential $V$ by $H=c\,\boldsymbol\alpha\cdot\mathbf p+\beta mc^2+V$, in SI units. Its energy $E$ includes the rest energy. A field $B$ along $z$ shifts it by $g\mu_BBm_j$, with $\mu_B=e\hbar/2m$ and $m_j=\pm\tfrac12$. Two results are being derived a second time: for an $s$ state,

$$
g=\frac23\left(1+\frac{2}{c^2}\frac{\partial E}{\partial m}\right),
\tag{1}
$$

at fixed central $V(r)$, and the leading shift from the nuclear charge's extension,

$$
\delta g=\frac83\,\frac{(Z\alpha)^4}{n^3}\,\frac{\langle r^2\rangle}{\lambda^2},
\qquad \lambda=\frac{\hbar}{mc}.
\tag{2}
$$

The $s$ state has upper component $G\chi$ and lower component $-iF(\boldsymbol\sigma\cdot\mathbf n)\chi$, both over $\sqrt{4\pi}\,r$, with $\mathbf n=\mathbf r/r$, $\sigma_z\chi=2m_j\chi$, $\int(G^2+F^2)dr=1$ and $b=\langle\beta\rangle=\int(G^2-F^2)dr$. It obeys

$$
G'=\frac Gr+\frac{E-V+mc^2}{\hbar c}F,
\qquad
F'=-\frac Fr-\frac{E-V-mc^2}{\hbar c}G .
\tag{5}
$$

The first, radial derivation of (1) used the magnetic integral $g=-\frac83\frac{mc}{\hbar}\int_0^\infty rGF\,dr$ and

$$
\frac{d}{dr}\left[r(G^2+F^2)\right]=G^2+F^2+2(G^2-F^2)+\frac{4mc}{\hbar}\,rGF .
\tag{8}
$$

Write $a=Z\alpha$, $\gamma=\sqrt{1-a^2}$, and $\delta V$ for the extended-nucleus potential minus $-a\hbar c/r$. First-order perturbation in $\delta V$, with the nonrelativistic density at the origin (radial slope $u'(0)^2=4a^3/(n^3\lambda^3)$), gave the energy shift

$$
\Delta E=\frac23\,\frac{a^4}{n^3}\,mc^2\,\frac{\langle r^2\rangle}{\lambda^2}.
\tag{15}
$$

The second derivation has so far shown, for any static $V(\mathbf r)$ with a suitable bound state, that the magnetic shift is

$$
\frac{ecB}{2}\langle M_z\rangle
=\frac{\mu_BB}{\hbar}\langle\beta(L_z+2S_z)\rangle,
\qquad S_z=\frac{\hbar}{2}\Sigma_z ,
\tag{17}
$$

where $M_z=(\mathbf r\times\boldsymbol\alpha)_z$, $\mathbf L$ is orbital angular momentum, and $\Sigma_z$ has $\sigma_z$ in both diagonal blocks.

The worked example is a uniformly charged sphere with $Z=10$ and root-mean-square radius 3 fm: $a=0.072974$, $\lambda=386.16$ fm. Its full $1s$ $\delta g$ is 4.0% above (2). The "narrow well" in the computed values is an attractive Gaussian of depth $3mc^2$ and range $\lambda$.

### The two components of an s state

Central symmetry and the choice of an $s$ state now enter. The upper component has $L_z=0$ and $2S_z=2\hbar m_j$. Its contribution to $\langle\beta(L_z+2S_z)\rangle/\hbar$ is $2m_j\int G^2dr$.

The lower component has the same total $J_z=\hbar m_j$, and $L_z+2S_z=J_z+S_z$. Its angular part is $(\boldsymbol\sigma\cdot\mathbf n)\chi$. To find its spin, use

$$
(\boldsymbol\sigma\cdot\mathbf n)\sigma_z(\boldsymbol\sigma\cdot\mathbf n)
=2n_z(\boldsymbol\sigma\cdot\mathbf n)-\sigma_z,
$$

whose angular average is $(\tfrac23-1)\sigma_z=-\tfrac13\sigma_z$. Thus $\langle S_z\rangle=-\hbar m_j/3$ per unit weight, and $\langle J_z+S_z\rangle=\tfrac23\hbar m_j$. With the sign from $\beta$,

$$
g=2\int G^2dr-\frac23\int F^2dr .
\tag{18}
$$

The two weights are $(1+b)/2$ and $(1-b)/2$. Substitution gives

$$
g=(1+b)-\frac{1-b}{3}=\frac23(1+2b).
$$

The mass slope also has a direct operator form. Write $E=\langle\psi|H|\psi\rangle$ with a normalized state. Differentiation gives $\langle\partial H/\partial m\rangle$ plus $E\,\partial\langle\psi|\psi\rangle/\partial m$, and the latter is zero. If $V$ is independent of $m$, then $\partial H/\partial m=\beta c^2$, so $\partial E/\partial m=c^2b$. This completes the second proof of (1).

### From mass to nuclear radius

For a nucleus the mass derivative can be exchanged for a derivative with respect to size. Let the charge be spherical, of fixed shape, and confined to $r<R$. Its potential has the form

$$
V(r)=-\frac{a\hbar c}{R}\,v\!\left(\frac rR\right),
$$

where $v$ is a dimensionless function. Measure distance in units of $\lambda$ and divide $H$ by $mc^2$. The potential then depends on $a$, the shape, and the ratio $R/\lambda$, with no other trace of $m$. Hence

$$
E=mc^2\,\varepsilon\!\left(\frac R\lambda\right),
\qquad
m\frac{\partial E}{\partial m}=E+R\frac{\partial E}{\partial R},
\tag{19}
$$

because $R/\lambda$ is proportional to the product $mR$. The point energy does not depend on $R$. Subtracting the point value from (1) leaves

$$
\delta g=\frac{4}{3mc^2}\left(\Delta E+R\frac{\partial\Delta E}{\partial R}\right).
\tag{20}
$$

This relation is not restricted to small $a$; it needs $a<1$, so that the point-nucleus state exists. What is still needed is the dependence of $\Delta E$ on $R$.

### The energy shift read at the surface

Let $G,F,E$ belong to the extended nucleus and $G_0,F_0,E_0$ to the point nucleus. For $r>R$ the two potentials are equal. Equations (5), with the same mass in both problems, then give

$$
\hbar c\frac{d}{dr}(GF_0-FG_0)=(E-E_0)(GG_0+FF_0).
$$

Integrate from $R$ to infinity, where the functions vanish:

$$
\Delta E\int_R^\infty(GG_0+FF_0)\,dr=\hbar c\,(FG_0-GF_0)_{r=R}.
\tag{21}
$$

So the shift is fixed by the mismatch of the radial functions at the surface.

For small $a$ and $R\ll\lambda$ the integral on the left is close to one. Near the nucleus both large functions are close to $Nr$, with $N=u'(0)$. To see why this holds inside, rewrite the first equation in (5) as

$$
\left(\frac Gr\right)'=\frac{E-V+mc^2}{\hbar c}\,\frac Fr .
$$

The potential is of order $a\hbar c/R$ and $F$ is of order $aG$. Over the nuclear size, $G/r$ therefore changes by relative amounts of order $a^2$ and $aR/\lambda$. For the point charge the first of these grows logarithmically towards the origin.

The second equation in (5) can be written as $(rF)'=r(V+mc^2-E)G/\hbar c$. Its integral from the origin to $R$ gives $F(R)$. In the difference between the two nuclei the term $mc^2-E$ cancels at leading order, leaving

$$
F(R)-F_0(R)=\frac{N}{\hbar cR}\int_0^Rr^2\,\delta V\,dr .
$$

With $G\simeq G_0\simeq NR$ at the surface, (21) becomes

$$
\Delta E=N^2\int_0^Rr^2\,\delta V\,dr .
\tag{22}
$$

The integral can be built from thin shells. A shell of radius $s$ carrying the whole charge has the potential $-a\hbar c/s$ inside and the point potential outside. It contributes

$$
a\hbar c\int_0^sr^2\left(\frac1r-\frac1s\right)dr
=a\hbar c\left(\frac{s^2}{2}-\frac{s^2}{3}\right)=\frac{a\hbar c\,s^2}{6}.
$$

Averaging over the charge distribution replaces $s^2$ by $\langle r^2\rangle$. Thus

$$
\Delta E=\frac{4a^3}{n^3\lambda^3}\,\frac{a\hbar c\langle r^2\rangle}{6}
=\frac23\,\frac{a^4}{n^3}\,mc^2\,\frac{\langle r^2\rangle}{\lambda^2}.
$$

For fixed shape this is proportional to $R^2$, so $R\,\partial\Delta E/\partial R=2\Delta E$. Equation (20) gives $\delta g=4\Delta E/mc^2$, which is (2) again. Of the three parts in the bracket of (20), one comes from the energy itself and two from the fixed nuclear length.

### Larger nuclear charge

The surface formula also shows how the law changes when $a$ is not small. Let $R$ go to zero at fixed $a$. Close to the nucleus $E$ and $mc^2$ are negligible beside $V$, and just outside it equations (5) reduce to

$$
G'=\frac{G+aF}{r},\qquad F'=-\frac{F+aG}{r}.
$$

Try the power $r^s$. Then $(s-1)G=aF$ and $(s+1)F=-aG$, which require $s^2=1-a^2$, or $s=\pm\gamma$. The point solution has the power $+\gamma$. The extended nucleus adds some of the power $-\gamma$.

In the variable $r/R$ the interior equations contain just $a$ and the shape in this limit. The ratio $F/G$ at the surface is then a number independent of $R$. Matching it fixes the ratio of the two powers at $r=R$, again as a number, so the coefficient of $r^{-\gamma}$ relative to $r^\gamma$ scales as $R^{2\gamma}$ and vanishes with $R$. The function far from the nucleus approaches the point solution, and the integral in (21) tends to one. The right side of (21) consequently scales as $G_0(R)^2\propto R^{2\gamma}$. Therefore

$$
\Delta E\propto mc^2\left(\frac R\lambda\right)^{2\gamma},
\qquad
\delta g=\frac43(1+2\gamma)\frac{\Delta E}{mc^2}.
\tag{23}
$$

This is the leading behaviour for a small nucleus at fixed $a<1$. For $a\to0$ the factor returns to 4.

For the $1s$ state the change of power explains most of the excess found at $Z=10$. The point solution is $G_0\propto r^\gamma e^{-ar/\lambda}$ with $F_0=-aG_0/(1+\gamma)$, as substitution in (5) with $E_0=\gamma mc^2$ confirms. Its only length is $\lambda/2a$ in the density, so normalization makes $G_0(R)^2$ proportional to $(2a/\lambda)(2aR/\lambda)^{2\gamma}$. Compared with the power 2, this contains the factor

$$
\left(\frac{2aR}{\lambda}\right)^{2\gamma-2}\simeq1-a^2\ln\frac{2aR}{\lambda}.
$$

With $R=3.873$ fm the logarithm is $-6.53$, and the correction is $0.00533\times6.53=0.035$. The full energy shift exceeds (15) by 4.2%. The remaining part comes from what this estimate leaves out: terms of order $a^2$ without the logarithm, higher orders in $a$, and higher powers of the radius.

### Numerical evidence

The numerical output covers both parts of the result. For the sphere with $Z=10$, the magnetic integral and the mass slope were computed separately, and both give $g=1.99644517564754$ in the $1s$ state. The many digits serve to compare two calculations within one model; they are not a prediction of that accuracy for an ion. The same equality was tested for an excited $s$ state in a wide well with a central bump, where both sides give 1.67725.

The leading size formula was tested at $Z=1$ with the same model radius of 3 fm. The ratio of the full $\delta g$ to (2) is 1.00041, 1.00045 and 1.00046 for $n=1,2,3$. This supports the prefactor and the $n^{-3}$ law. Replacing the sphere by a thin shell with the same $\langle r^2\rangle$ also gives 1.00041 for $n=1$, as expected if the shape enters at leading order through $\langle r^2\rangle$ alone.

At $Z=50$, again with the model radius of 3 fm, $\gamma=0.93106$. Equation (23) predicts $\delta g/(\Delta E/mc^2)=3.816$. The full calculation gives 3.809, lower by 0.18% of the predicted value, whereas the small-$a$ factor 4 is too large by 5%. That 5% concerns only the ratio of the two shifts. The energy shift itself is far from (15) at this charge, and the full $\delta g$ is about 2.3 times the value given by (2). The small remaining difference reflects the finite radius, since (23) keeps the leading power of $R/\lambda$.

### What each derivation assumes

Both derivations of (1) treat the magnetic field to first order, keep the nucleus fixed, and require a potential that enters $H$ without a factor $\beta$ and does not depend on $m$. They differ in where symmetry is used. The radial derivation assumes a central potential and an $s$ state from its first line. Its key step (8) is a relation between two radial functions and needs the vanishing of $r(G^2+F^2)$ at both ends. The operator derivation reaches (17) for any static $V(\mathbf r)$ with a suitable bound state. Central symmetry enters afterwards, when the moments of the two components are evaluated. It also shows where the number $2/3$ in (18) comes from: it is the moment of the lower component, whose orbital angular momentum is one.

The mass slope has the same content in both versions. The radial version compares two neighbouring masses in one potential. The operator version assumes that a normalized state can be differentiated with respect to $m$. In each, a mass-dependent potential would leave an additional term.

The two derivations of the size shift differ more. The potential-difference argument takes $\delta V$ as a first-order perturbation and uses a nonrelativistic density inside the nucleus. This cannot be justified by saying that the potential there is small beside $mc^2$. At the centre of the uniform sphere with $Z=10$,

$$
\frac{|V(0)|}{mc^2}=\frac{3a\lambda}{2R}
=\frac{3\times0.072974\times386.16}{2\times3.873}\simeq10.9 .
$$

The surface argument uses the Dirac equation throughout the nucleus and identifies the conditions that matter: $a$ must be small, including its logarithmically enhanced square, and $aR/\lambda$ must be small, which for small $a$ is a weaker demand than $R\ll\lambda$. It assumes a spherical charge with a definite outer radius and gives the modified power law (23) when the first condition is relaxed. The potential-difference argument needs no sharp edge, provided that the charge falls off fast enough for its moments to exist, and it leads to $\langle r^2\rangle$ without a division into shells.

Neither argument covers a nucleus whose size is comparable with the extent of the bound state. The density then varies across the charge, and $\langle r^2\rangle$ no longer determines the shift. Equation (1) still applies within its own assumptions, but the energy and its mass slope must be calculated for the actual potential.

## Computed values

```
angular factor of magnetic energy (spin up) = -1.3333333333
narrow well, 1s: E/(mc^2) = 0.4727085, dE/dm/c^2 = 0.4075076
narrow well, 1s: g magnetic = 1.2100101, g slope = 1.2100101
narrow well, 1s: wrong g if depth grows with m = -0.668399
bumped well, 2s: E/(mc^2) = 0.3383738, dE/dm/c^2 = 0.7579342
bumped well, 2s: g magnetic = 1.6772456, g slope = 1.6772456
fine-structure constant = 0.0072973526
reduced Compton wavelength = 386.15927 fm
electron rest energy = 510998.951 eV
model nucleus: Z = 10 , rms radius = 3.0 fm
Z=10: Z*alpha = 0.07297353
Z=10: uniform sphere radius = 3.87298 fm
Z=10 1s: E/(mc^2) = 0.997333879364251
Z=10 1s: dE/dm/c^2 = 0.9973338817356552
Z=10 1s: <beta> by quadrature = 0.9973338817356552
Z=10 1s: g point nucleus = 1.996445170899762
Z=10 1s: g magnetic integral = 1.99644517564754
Z=10 1s: g from mass slope = 1.99644517564754
Z=10 1s: |difference of the two g| = 2.2e-21
Z=10 1s: energy size shift, full = 6.07797e-04 eV
Z=10 1s: energy size shift, leading = 5.83042e-04 eV
Z=10 1s: delta g, full = 4.74778e-09
Z=10 1s: delta g, leading formula = 4.56394e-09
Z=10 1s: full/leading delta g = 1.04028
Z=10 1s: spin-flip frequency shift at 1 T, full = 66.451 Hz
Z=1 1s: delta g = 4.56579e-13, full/leading: g 1.000406, energy 1.000454
Z=1 2s: delta g = 5.70750e-14, full/leading: g 1.000453, energy 1.000501
Z=1 3s: delta g = 1.69112e-14, full/leading: g 1.000455, energy 1.000504
Z=1 1s: shell of same rms radius, full/leading delta g = 1.000409
Z=50 1s: gamma = 0.931059
Z=50 1s: delta g/(energy shift/mc^2), full = 3.80943
Z=50 1s: same ratio, (4/3)(1+2 gamma) = 3.81616
```
